# How large is a Fröhlich polaron, and how does its size scale?: verification in Python

```python
"""Frohlich polaron length l = sqrt(hbar/(2 m omega)).

Result under test: in the coherent-state (leading-order) description, l is
the decay length of the phonon charge cloud around an electron of band mass
m coupled to one optical phonon of energy hbar*omega; for m = 0.3 electron
masses and 50 meV it is about 1.6 nm. At the coupling used here, higher
orders shorten the decay length to about 1.5 nm and lower the rms radius of
the cloud from 3.9 to about 3.6 nm. Apart from the pair term, the polaron
values below are leading-order ones.
C     = e^2/(4 pi eps0) * (1/eps_inf - 1/eps_static), in eV nm
alpha = C/(2 l hbar omega), the dimensionless coupling
Internal units are eV and nm. Reduced units: hbar omega = 1, l = 1.
Material inputs are rough typical values for n-type In2O3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gammaincc

# ---------- inputs ----------
mass = 0.3
phonon = 0.050
eps_inf, eps_static = 4.0, 9.0
cell_edge = 1.01
temperature = 300.0
film = 10.0
tail_depth = 0.020
lateral_field = 0.01          # MV/cm

# ---------- main formulas ----------
omega = phonon * const.e / const.hbar
length = np.sqrt(const.hbar / (2 * mass * const.m_e * omega)) * 1e9
kin_free = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kin = kin_free / mass         # kinetic energy = kin * k^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
contrast = 1 / eps_inf - 1 / eps_static
C = coulomb * contrast
alpha = C / (2 * length * phonon)


def decay_length(m, energy):
    return np.sqrt(kin_free / (m * energy))


# ---------- cloud profile from its Fourier integral ----------
def cloud_times_r(r):
    def amplitude(k):
        return k * phonon / (phonon + kin * k**2)
    return quad(amplitude, 0, np.inf, weight='sin', wvar=r)[0] / (2*np.pi**2)


for r in (1.0, 2.0, 4.0):
    expected = np.exp(-r / length) / (4 * np.pi * length**2)
    assert abs(cloud_times_r(r) / expected - 1) < 1e-4
fitted = 3.0 / np.log(cloud_times_r(1.0) / cloud_times_r(4.0))
assert abs(fitted / length - 1) < 1e-4
assert abs(length - 1.6) < 0.05


# ---------- potential, self-energy and phonon number from V_k ----------
def coupling_sq(k):           # |V_k|^2 times volume
    return 2 * np.pi * C * phonon / k**2


def k_sum(function, upper=np.inf):
    def integrand(k):
        return k**2 * coupling_sq(k) * function(k) / (2 * np.pi**2)
    return quad(integrand, 0, upper, limit=1000)[0]


for r in (0.5, 2.0, 5.0):
    numeric = -k_sum(lambda k: 2 * np.sinc(k * r / np.pi)
                     / (phonon + kin * k**2), 150.0)
    formula = -C * (1 - np.exp(-r / length)) / r
    assert abs(numeric / formula - 1) < 1e-4
self_energy = -k_sum(lambda k: 1 / (phonon + kin * k**2))
phonon_number = k_sum(lambda k: 1 / (phonon + kin * k**2)**2)
assert abs(self_energy / (-alpha * phonon) - 1) < 1e-6
assert abs(phonon_number / (alpha / 2) - 1) < 1e-6

# ---------- moments and fractions of the cloud (reduced units) ----------
def radial(r):
    return r * np.exp(-r)


assert abs(quad(radial, 0, np.inf)[0] - 1) < 1e-8
assert abs(quad(lambda r: r * radial(r), 0, np.inf)[0] - 2) < 1e-7
assert abs(quad(lambda r: r**2 * radial(r), 0, np.inf)[0] - 6) < 1e-6
inside_one = 1 - 2 / np.e
assert abs(quad(radial, 0, 1)[0] - inside_one) < 1e-9
inside_two = 1 - 3 * np.exp(-2)
assert abs(quad(radial, 0, 2)[0] - inside_two) < 1e-9
half = film / 2 / length
outside_film = np.exp(-half)
# on a shell of radius r the surface share with |z| > half is 1 - half/r
shells = quad(lambda r: radial(r) * (1 - half / r), half, np.inf)[0]
assert abs(shells - outside_film) < 1e-7

# ---------- momentum carried by the cloud gives the mass ----------
x_theta, w_theta = np.polynomial.legendre.leggauss(60)
theta = (x_theta + 1) * np.pi / 4
w_theta = w_theta * np.pi / 4
k_nodes = np.tan(theta)
k_weights = w_theta * (1 + k_nodes**2)
mu, w_mu = np.polynomial.legendre.leggauss(24)
q = 0.01                      # momentum left on the electron
kk, mm = np.meshgrid(k_nodes, mu, indexing='ij')
carried = kk * mm / (1 + kk**2 - 2 * kk * q * mm)**2
share = (2 / np.pi) * 0.5 * (k_weights @ carried @ w_mu) / q
assert abs(share - 1 / 6) < 1e-3
mass_ratio = 1 + alpha / 6

# ---------- coherent state against diagonalization, four modes ----------
toy_k = np.array([0.7, -0.7, 1.5, -1.5])
levels = 6
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)


def embed(operator, position):
    result = np.eye(1)
    for mode in range(len(toy_k)):
        factor = operator if mode == position else np.eye(levels)
        result = np.kron(result, factor)
    return result


numbers = np.indices((levels,) * 4).reshape(4, -1)
toy_diag = numbers.sum(axis=0) + (toy_k @ numbers)**2
toy_lower = [embed(lower, i) for i in range(4)]
toy_field = sum(b + b.T for b in toy_lower)


def toy_ground(g):
    values, vectors = eigh(np.diag(toy_diag) + g * toy_field,
                           subset_by_index=[0, 0])
    return values[0], vectors[:, 0]


def toy_trial(g):
    return -np.sum(g**2 / (1 + toy_k**2))


# pair creation: (k k')^2 over the energy of the two-phonon state
pair_matrix = (np.outer(toy_k, toy_k)**2
               / (2 + np.add.outer(toy_k, toy_k)**2))


def toy_compare(g):
    """Ground energy, amplitude/f, predicted pair energy and growth of f."""
    energy, state = toy_ground(g)
    f = -g / (1 + toy_k**2)
    means = np.array([state @ (b @ state) for b in toy_lower])
    pair_shift = -2 * f**2 @ pair_matrix @ f**2
    growth = 4 / (1 + toy_k**2) * (pair_matrix @ f**2)
    return energy, means / f, pair_shift, growth


g_weak, g_middle, g_strong = 0.03, 0.1, 0.8
toy_energy, amplitude_ratio, toy_pair, growth = toy_compare(g_weak)
assert np.all(abs(amplitude_ratio - 1) < 2e-3)
assert np.all(abs((amplitude_ratio - 1) / growth - 1) < 0.03)
assert abs((toy_energy - toy_trial(g_weak)) / toy_pair - 1) < 0.03
_, amplitude_ratio, _, growth = toy_compare(g_middle)
assert np.all(abs(amplitude_ratio / (1 + growth) - 1) < 2e-3)
assert toy_ground(g_strong)[0] < toy_trial(g_strong)

# the same pair term for the three-dimensional polaron
mu_fine, w_fine = np.polynomial.legendre.leggauss(80)
k1 = k_nodes[:, None, None]
k2 = k_nodes[None, :, None]
angle = mu_fine[None, None, :]
pair = (k1 * k2 * angle)**2 / ((1 + k1**2)**2 * (1 + k2**2)**2)
pair = pair / (2 + k1**2 + k2**2 + 2 * k1 * k2 * angle)
pair_coeff = 2 * (2 / np.pi)**2 * 0.5 * (
    k_weights @ (pair @ w_fine) @ k_weights)
pair_energy = -pair_coeff * alpha**2 * phonon

# ---------- discrete lattice ----------
k_zone = (6 * np.pi**2 * 2 / cell_edge**3)**(1 / 3)
beyond_zone = 1 - 2 / np.pi * np.arctan(k_zone * length)
inner = k_sum(lambda k: 1 / (phonon + kin * k**2), k_zone)
assert abs((1 - inner / (alpha * phonon)) - beyond_zone) < 1e-6

# ---------- temperature ----------
thermal = const.k * temperature / const.e
ratio = phonon / thermal
occupation = 1 / np.expm1(ratio)
n = np.arange(400)
boltzmann = np.exp(-n * ratio)
assert abs((n * boltzmann).sum() / boltzmann.sum() - occupation) < 1e-10
emitters = gammaincc(1.5, ratio)
tail = quad(lambda t: np.sqrt(t) * np.exp(-t), ratio, np.inf)[0]
assert abs(2 / np.sqrt(np.pi) * tail - emitters) < 1e-7

# ---------- degeneracy and screening ----------
critical_density = 1 / (3 * np.pi**2 * length**3)       # nm^-3
box = 2 * np.pi * length * 30.3
axis = np.arange(-32, 33) * 2 * np.pi / box
k_squared = (axis[:, None, None]**2 + axis[None, :, None]**2
             + axis[None, None, :]**2)
counted = 2 * np.count_nonzero(kin * k_squared < phonon) / box**3
assert abs(counted / critical_density - 1) < 0.01


def fermi_energy(density):
    return kin * (3 * np.pi**2 * density)**(2 / 3)


def plasma_energy(density):
    return np.sqrt(8 * np.pi * coulomb * density * kin / eps_inf)


densities = (1e-3, 1e-1)      # nm^-3, i.e. 1e18 and 1e20 cm^-3
for density in densities:
    # zero of the dielectric function summed over the occupied states
    k_fermi = np.sqrt(fermi_energy(density) / kin)
    k_occ = (x_theta + 1) * k_fermi / 2
    w_occ = w_theta * 2 * k_fermi / np.pi
    small_q = 1e-3 * k_fermi
    step = kin * (2 * k_occ[:, None] * small_q * mu + small_q**2)
    terms = 2 * step / (plasma_energy(density)**2 - step**2)
    response = 2 / (2*np.pi)**2 * ((w_occ * k_occ**2) @ terms @ w_mu)
    loop = 4 * np.pi * coulomb / (eps_inf * small_q**2) * response
    assert abs(loop - 1) < 1e-3

# ---------- tail state: decay outside a well (reduced units) ----------
points, wall = 3000, 15.0
h = wall / (points + 1)
r_grid = h * np.arange(1, points + 1)
well = np.where(r_grid < 1.0, -6.0, 0.0)
levels_well, states_well = eigh_tridiagonal(
    2 / h**2 + well, -np.ones(points - 1) / h**2,
    select='i', select_range=(0, 0))
i3, i5 = np.searchsorted(r_grid, [3.0, 5.0])
u = np.abs(states_well[:, 0])
decay = (r_grid[i5] - r_grid[i3]) / np.log(u[i3] / u[i5])
assert levels_well[0] < 0
assert abs(decay * np.sqrt(-levels_well[0]) - 1) < 1e-3
tail_length = decay_length(mass, tail_depth)


# ---------- if the given mass is already the dressed mass ----------
def dressed(m):
    return m * (1 + C / (12 * decay_length(m, phonon) * phonon))


bare_mass = brentq(lambda m: dressed(m) - mass, 0.05, mass)
bare_length = decay_length(bare_mass, phonon)

# ---------- electric field ----------
field_scale = phonon / length * 10                     # V/nm to MV/cm
field_gain = lateral_field / 10 * length               # eV

# ---------- output ----------
print(f"band mass: {mass:.2f} electron masses")
print(f"phonon energy: {phonon*1e3:.1f} meV")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"hbar^2/(2 m): {kin:.5f} eV nm^2")
print(f"polaron length l: {length:.4f} nm = {length*10:.3f} angstrom")
print(f"length fitted to coherent-state cloud decay: {fitted:.4f} nm")
print(f"wavevector 1/l: {1/length:.4f} nm^-1")
print(f"other convention sqrt(hbar/(m omega)): {length*2**0.5:.3f} nm")
print(f"coherent-state mean cloud radius 2l: {2*length:.3f} nm")
print(f"coherent-state rms cloud radius: {6**0.5*length:.3f} nm")
print(f"coherent-state cloud fraction inside l: {inside_one:.4f}")
print(f"coherent-state cloud fraction inside 2l: {inside_two:.4f}")
print(f"eps_inf, eps_static (rough): {eps_inf:.1f}, {eps_static:.1f}")
print(f"1/eps_inf - 1/eps_static: {contrast:.4f}")
print(f"C: {C:.4f} eV nm")
print(f"coupling alpha: {alpha:.4f}")
print(f"self-energy: {self_energy*1e3:.2f} meV")
print(f"potential energy at electron: {-C/length*1e3:.2f} meV")
print(f"mean phonon number: {phonon_number:.4f}")
print(f"cloud-to-electron momentum ratio / alpha: {share:.5f}")
print(f"mass ratio 1+alpha/6: {mass_ratio:.4f}")
print(f"pair-term coefficient of alpha^2: {pair_coeff:.4f}")
print(f"pair-term energy: {pair_energy*1e3:.2f} meV")
print(f"l at 30 meV: {decay_length(mass, 0.03):.3f} nm")
print(f"l at 70 meV: {decay_length(mass, 0.07):.3f} nm")
print(f"l for mass 0.2 at 50 meV: {decay_length(0.2, phonon):.3f} nm")
print(f"band mass if 0.3 is dressed: {bare_mass:.4f} electron masses")
print(f"l if 0.3 is dressed: {bare_length:.3f} nm")
print(f"cubic cell edge (rough): {cell_edge:.2f} nm")
print(f"one-branch cutoff wavevector: {k_zone:.3f} nm^-1")
print(f"self-energy share beyond cutoff: {beyond_zone:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal*1e3:.2f} meV")
print(f"phonon occupation: {occupation:.4f}")
print(f"electrons able to emit a phonon: {emitters:.4f}")
print(f"density with E_F = phonon: {critical_density*1e21:.3e} cm^-3")
for density in densities:
    label = f"{density*1e21:.0e} cm^-3"
    print(f"Fermi energy at {label}: {fermi_energy(density)*1e3:.1f} meV")
    print(f"plasma energy at {label}: {plasma_energy(density)*1e3:.1f} meV")
print(f"tail-state depth (rough): {tail_depth*1e3:.0f} meV")
print(f"tail-state decay length: {tail_length:.3f} nm")
print(f"film thickness: {film:.0f} nm")
print(f"coherent-state bulk-cloud fraction outside film: {outside_film:.4f}")
print(f"lateral field: {lateral_field:.2f} MV/cm")
print(f"energy gained over l: {field_gain*1e3:.3f} meV")
print(f"field giving one phonon energy over l: {field_scale:.3f} MV/cm")
print("verified")
```

It prints:

```
band mass: 0.30 electron masses
phonon energy: 50.0 meV
angular frequency: 7.5963e+13 rad/s
hbar^2/(2 m): 0.12700 eV nm^2
polaron length l: 1.5937 nm = 15.937 angstrom
length fitted to coherent-state cloud decay: 1.5937 nm
wavevector 1/l: 0.6275 nm^-1
other convention sqrt(hbar/(m omega)): 2.254 nm
coherent-state mean cloud radius 2l: 3.187 nm
coherent-state rms cloud radius: 3.904 nm
coherent-state cloud fraction inside l: 0.2642
coherent-state cloud fraction inside 2l: 0.5940
eps_inf, eps_static (rough): 4.0, 9.0
1/eps_inf - 1/eps_static: 0.1389
C: 0.2000 eV nm
coupling alpha: 1.2549
self-energy: -62.74 meV
potential energy at electron: -125.49 meV
mean phonon number: 0.6274
cloud-to-electron momentum ratio / alpha: 0.16668
mass ratio 1+alpha/6: 1.2091
pair-term coefficient of alpha^2: 0.0159
pair-term energy: -1.25 meV
l at 30 meV: 2.058 nm
l at 70 meV: 1.347 nm
l for mass 0.2 at 50 meV: 1.952 nm
band mass if 0.3 is dressed: 0.2518 electron masses
l if 0.3 is dressed: 1.740 nm
cubic cell edge (rough): 1.01 nm
one-branch cutoff wavevector: 4.862 nm^-1
self-energy share beyond cutoff: 0.0817
temperature: 300 K
thermal energy: 25.85 meV
phonon occupation: 0.1690
electrons able to emit a phonon: 0.2761
density with E_F = phonon: 8.343e+18 cm^-3
Fermi energy at 1e+18 cm^-3: 12.2 meV
plasma energy at 1e+18 cm^-3: 33.9 meV
Fermi energy at 1e+20 cm^-3: 261.9 meV
plasma energy at 1e+20 cm^-3: 339.0 meV
tail-state depth (rough): 20 meV
tail-state decay length: 2.520 nm
film thickness: 10 nm
coherent-state bulk-cloud fraction outside film: 0.0434
lateral field: 0.01 MV/cm
energy gained over l: 1.594 meV
field giving one phonon energy over l: 0.314 MV/cm
verified
```
